# Euler characteristic and percolation threshold of randomly overlapping spherical pores: verification in Python

```python
# Result under test: for equal balls (pores) of radius R with Poisson centres of
# density n, v = 4 pi R^3/3 and eta = n v, the Euler characteristic per volume is
#   chi = n exp(-eta) (1 - 3 eta + (3 pi^2/32) eta^2),  porosity = 1 - exp(-eta).
# Its first zero lies near 31.4 percent porosity, above the percolation threshold.
# A2, A3: volumes of relative positions for which the lowest point of the common
# part of two (three) balls is fixed by all two (three) of them.
from itertools import product
import numpy as np
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import Delaunay, cKDTree
from scipy.stats import lognorm

rng = np.random.default_rng(20431)
pi = np.pi
BALL = 4 * pi / 3


def chi_per_ball(eta):
    return np.exp(-eta) * (1 - 3 * eta + 3 * pi**2 / 32 * eta**2)


def porosity(eta):
    return 1 - np.exp(-eta)


def inside(p, c, r):
    return ((p - c)**2).sum(-1) < r * r


# ---------- lowest points of intersections, from geometry ----------
def lens_bottom(ci, ri, cj, rj):
    """Lowest point of two overlapping balls' common part; flag: both needed."""
    bi, bj = ci - np.array([0, 0, ri]), cj - np.array([0, 0, rj])
    i_in, j_in = inside(bi, cj, rj), inside(bj, ci, ri)
    d = cj - ci
    dist = np.sqrt((d**2).sum(-1))
    u = d / dist[:, None]
    t = (dist**2 + ri**2 - rj**2) / (2 * dist)
    rho = np.sqrt(np.maximum(ri**2 - t**2, 0))
    down = u * u[:, 2:3] - np.array([0, 0, 1.0])
    down /= np.sqrt((down**2).sum(-1))[:, None]
    low = ci + t[:, None] * u + rho[:, None] * down
    low = np.where(i_in[:, None], bi, np.where(j_in[:, None], bj, low))
    return low, (dist < ri + rj) & ~i_in & ~j_in


def triple_bottom(c, r):
    """Lower common point of three spheres; flag: all three balls needed."""
    e1, e2 = c[1] - c[0], c[2] - c[0]
    g11, g22, g12 = (e1**2).sum(-1), (e2**2).sum(-1), (e1 * e2).sum(-1)
    h1 = (g11 + r[0]**2 - r[1]**2) / 2
    h2 = (g22 + r[0]**2 - r[2]**2) / 2
    det = g11 * g22 - g12**2
    a, b = (h1 * g22 - h2 * g12) / det, (h2 * g11 - h1 * g12) / det
    foot = a[:, None] * e1 + b[:, None] * e2
    height2 = r[0]**2 - (foot**2).sum(-1)
    normal = np.cross(e1, e2)
    normal /= np.sqrt((normal**2).sum(-1))[:, None]
    normal *= -np.where(normal[:, 2:3] > 0, 1.0, -1.0)
    low = c[0] + foot + np.sqrt(np.maximum(height2, 0))[:, None] * normal
    needed = height2 > 0
    for i, j, k in ((0, 1, 2), (0, 2, 1), (1, 2, 0)):
        needed &= ~inside(lens_bottom(c[i], r[i], c[j], r[j])[0], c[k], r[k])
    return low, needed


def sampled_volumes(r, samples=300000):
    """A2 and A3 with their standard errors, by uniform sampling."""
    s2, s3 = r[0] + r[1], r[0] + r[2]
    c = [np.zeros((samples, 3)), rng.uniform(-s2, s2, (samples, 3)),
         rng.uniform(-s3, s3, (samples, 3))]
    out = []
    for flag, vol in ((lens_bottom(c[0], r[0], c[1], r[1])[1], (2 * s2)**3),
                      (triple_bottom(c, r)[1], (4 * s2 * s3)**3)):
        f = flag.mean()
        out += [f * vol, vol * np.sqrt(f * (1 - f) / samples)]
    return out


volume_checks = []
for r in ((1.0, 1.0, 1.0), (1.0, 0.7, 1.3)):
    a2, e2, a3, e3 = sampled_volumes(r)
    f2 = 4 * pi * r[0] * r[1] * (r[0] + r[1])
    f3 = pi**4 * (r[0] * r[1] * r[2])**2
    assert abs(a2 - f2) < 5 * e2 and abs(a3 - f3) < 5 * e3
    volume_checks.append((a2, e2, f2, a3, e3, f3))


# ---------- Euler characteristic from the alpha complex ----------
def circumsphere(p):
    e = p[:, 1:] - p[:, :1]
    gram = e @ e.transpose(0, 2, 1)
    half = 0.5 * np.einsum('mii->mi', gram)
    offset = (np.linalg.solve(gram, half[..., None]) * e).sum(1)
    return p[:, 0] + offset, (offset**2).sum(1)


def alpha_events(points, box=None, reach=0.0):
    """Squared radius at which each simplex appears, and its signed weight."""
    core = np.ones(len(points), bool)
    if box is not None:
        shifts = np.array(list(product((0, -box, box), repeat=3)), float)
        copies = (points[None] + shifts[:, None]).reshape(-1, 3)
        core = np.arange(len(copies)) < len(points)
        keep = np.all((copies > -reach) & (copies < box + reach), axis=1)
        points, core = copies[keep], core[keep]
    cells = np.sort(Delaunay(points).simplices, axis=1).astype(np.int64)
    cells = cells[core[cells].any(1)]
    birth = circumsphere(points[cells])[1]
    births, weights = [birth], [-core[cells].mean(1)]
    for size in (3, 2, 1):
        faces = np.concatenate([np.delete(cells, i, 1) for i in range(size + 1)])
        opposite = np.concatenate([cells[:, i] for i in range(size + 1)])
        key = faces @ (len(points)**np.arange(size, dtype=np.int64))
        _, first, inv = np.unique(key, return_index=True, return_inverse=True)
        cells = faces[first]
        if size == 1:
            birth = np.zeros(len(cells))
        else:
            later = np.full(len(cells), np.inf)
            np.minimum.at(later, inv, np.tile(birth, size + 1))
            centre, own = circumsphere(points[cells])
            gap = ((points[opposite] - centre[inv])**2).sum(1)
            blocked = np.zeros(len(cells), bool)
            blocked[inv[gap < own[inv]]] = True
            birth = np.where(blocked, later, own)
        keep = core[cells].any(1)
        cells, birth = cells[keep], birth[keep]
        births.append(birth)
        weights.append((-1)**(size - 1) * core[cells].mean(1))
    return np.concatenate(births), np.concatenate(weights)


def euler(events, radius):
    return events[1][events[0] <= radius**2].sum()


angle = 2 * pi * np.arange(24) / 24
ring = np.c_[5 * np.cos(angle), 5 * np.sin(angle), 0 * angle]
ring += rng.uniform(-0.05, 0.05, ring.shape)
k = np.arange(200) + 0.5
z, turn = 1 - k / 100, pi * (1 + 5**0.5) * k
shell = 3 * np.c_[np.sqrt(1 - z**2) * np.cos(turn),
                  np.sqrt(1 - z**2) * np.sin(turn), z]
shell += rng.uniform(-0.02, 0.02, shell.shape)
chi_ring = round(euler(alpha_events(ring), 1.0))
chi_shell = round(euler(alpha_events(shell), 0.8))
assert chi_ring == 0 and chi_shell == 2


# ---------- exact integer test of the lowest-point count ----------
def lowest_point_count(c):
    def uncovered(p, members):
        d2 = ((p[:, None] - c[None])**2).sum(2)
        d2[np.arange(len(p))[:, None], members] = np.inf
        return int((d2 > 1).all(1).sum())
    n1 = uncovered(c - np.array([0, 0, 1.0]), np.arange(len(c))[:, None])
    pairs = cKDTree(c).query_pairs(2.0, output_type='ndarray')
    low, need = lens_bottom(c[pairs[:, 0]], 1.0, c[pairs[:, 1]], 1.0)
    n2 = uncovered(low[need], pairs[need])
    later = [set() for _ in c]
    for i, j in pairs:
        later[min(i, j)].add(max(i, j))
    triples = np.array([(i, j, m) for i in range(len(c)) for j in later[i]
                        for m in later[i] & later[j]], dtype=int).reshape(-1, 3)
    low, need = triple_bottom([c[triples[:, q]] for q in range(3)], (1.0,) * 3)
    n3 = uncovered(low[need], triples[need])
    return n1, n2, n3


count_rows = []
for eta in (0.4, 0.9, 2.0):
    centres = rng.random((150, 3)) * (150 * BALL / eta)**(1 / 3)
    n1, n2, n3 = lowest_point_count(centres)
    direct = euler(alpha_events(centres), 1.0)
    assert abs(direct - (n1 - n2 + n3)) < 1e-6
    count_rows.append((eta, n1, n2, n3, round(direct)))


# ---------- zeros of the density, and periodic Poisson samples ----------
def zeros(a, b):
    root = np.sqrt(a * a - 4 * b)
    return (a - root) / (2 * b), (a + root) / (2 * b)


eta0, eta_high = zeros(3.0, 3 * pi**2 / 32)
box = 5000**(1 / 3)                       # unit centre density
test_eta = np.array([0.2, eta0, 0.8, 1.5, eta_high])
grid = np.linspace(0.25, 0.50, 26)
curves, sim_zeros = [], []
for _ in range(7):
    pts = rng.random((rng.poisson(box**3), 3)) * box
    ev = alpha_events(pts, box, 2.2 * (eta_high / BALL)**(1 / 3))
    curves.append([euler(ev, (e / BALL)**(1 / 3)) / box**3 for e in test_eta])
    fit = np.polyfit(grid, [euler(ev, (e / BALL)**(1 / 3)) for e in grid], 2)
    sim_zeros.append(porosity(brentq(lambda e: np.polyval(fit, e), 0.25, 0.5)))
sim_chi = np.mean(curves, axis=0)
sim_err = np.std(curves, axis=0, ddof=1) / np.sqrt(len(curves))
# statistical noise of a mean over about 35000 balls is near 0.005
assert np.max(np.abs(sim_chi - chi_per_ball(test_eta))) < 0.03
zero_mean = np.mean(sim_zeros)
zero_err = np.std(sim_zeros, ddof=1) / np.sqrt(len(sim_zeros))
assert abs(zero_mean - porosity(eta0)) < 0.012


# ---------- percolation: clusters winding round a periodic box ----------
def labels(nodes, a, b):
    graph = coo_matrix((np.ones(len(a), np.int8), (a, b)), shape=(nodes, nodes))
    return connected_components(graph, directed=False)


def winding_threshold(size):
    """Add balls of unit diameter until one cluster winds round the x axis."""
    total = int(0.7 * size**3 / (pi / 6))
    x = rng.random((total, 3)) * size
    pairs = cKDTree(x, boxsize=size).query_pairs(1.0, output_type='ndarray')
    pairs = np.sort(pairs, axis=1)
    pairs = pairs[np.argsort(pairs[:, 1])].astype(np.int64)
    i, j = pairs.T
    cross = (np.abs(x[i, 0] - x[j, 0]) > size / 2).astype(np.int64)

    def winds(m):       # two-sheet cover: a winding path joins both sheets
        q = np.searchsorted(j, m)
        a = np.concatenate([i[:q], i[:q] + m])
        b = np.concatenate([j[:q] + m * cross[:q], j[:q] + m * (1 - cross[:q])])
        lab = labels(2 * m, a, b)[1]
        return bool(np.any(lab[:m] == lab[m:]))

    low, high = 1, total
    assert winds(high)
    while high - low > 1:
        mid = (low + high) // 2
        if winds(mid):
            high = mid
        else:
            low = mid
    m = int(eta0 * size**3 / (pi / 6))
    q = np.searchsorted(j, m)
    pieces, lab = labels(m, i[:q], j[:q])
    return high * (pi / 6) / size**3, pieces / m, np.bincount(lab).max() / m


sizes = (8, 12, 20)
runs = [np.array([winding_threshold(s) for _ in range(c)])
        for s, c in zip(sizes, (300, 200, 80))]


def infinite_size(samples):
    mean = np.array([s.mean() for s in samples])
    spread = np.array([s.std(ddof=1) for s in samples])
    weight = np.sqrt([len(s) for s in samples]) / spread
    return np.polyfit(spread, mean, 1, w=weight)[1]


thresholds = [r[:, 0] for r in runs]
eta_c = infinite_size(thresholds)
boot = [infinite_size([rng.choice(t, len(t)) for t in thresholds])
        for _ in range(300)]
eta_c_err = np.std(boot)
assert eta0 - eta_c > 4 * eta_c_err
wound = [np.mean(t < eta0) for t in thresholds]
assert wound[-1] > wound[0] and wound[-1] > 0.8
spreads = [t.std(ddof=1) for t in thresholds]
assert spreads[0] > spreads[1] > spreads[2]
pieces_per_ball, largest = runs[-1][:, 1].mean(), runs[-1][:, 2].mean()

# ---------- size spread, repulsion and finite size ----------
# The threshold spread is extrapolated from periodic cubes and is not the finite-
# thickness shift of a film. A film far wider than thick first percolates face to
# face at a porosity lower by several times this spread, and falling with area.
R_nm, film_nm, size_spread = 1.0, 100.0, 0.20
m1, m2, m3 = (lognorm(s=size_spread).moment(q) for q in (1, 2, 3))
eta_poly = zeros(3 * m1 * m2 / m3, 3 * pi**2 / 32 * m2**3 / m3**2)[0]

core_box, core_zeros = 26.0, []           # lengths in pore radii
for _ in range(3):
    phi, chi = [], []
    for eta in (0.25, 0.38, 0.51, 0.64):
        proposals = -np.log(1 - eta) / BALL * core_box**3
        x = rng.random((rng.poisson(proposals), 3)) * core_box
        close = cKDTree(x, boxsize=core_box).query_pairs(1.0, output_type='ndarray')
        alive = np.ones(len(x), bool)
        alive[close.max(axis=1)] = False
        x = x[alive]
        probe = rng.random((20000, 3)) * core_box
        phi.append(np.mean(cKDTree(x, boxsize=core_box).query(probe)[0] < 1))
        chi.append(euler(alpha_events(x, core_box, 2.2), 1.0) / len(x))
    fit = np.polyfit(phi, chi, 2)
    core_zeros.append(brentq(lambda p: np.polyval(fit, p), phi[0], phi[-1]))
core_err = np.std(core_zeros, ddof=1) / np.sqrt(3)

diameters = film_nm / (2 * R_nm)
law = np.polyfit(np.log(sizes), np.log(spreads), 1)
film_spread = np.exp(np.polyval(law, np.log(diameters))) * np.exp(-eta_c)

# ---------- printed results ----------
for name, row in zip(("radii 1,1,1", "radii 1,0.7,1.3"), volume_checks):
    print(f"{name}: A2 sampled {row[0]:.2f} +- {row[1]:.2f}, formula {row[2]:.2f}")
    print(f"{name}: A3 sampled {row[3]:.1f} +- {row[4]:.1f}, formula {row[5]:.1f}")
print(f"Euler characteristic: ring {chi_ring}, hollow shell {chi_shell}")
for row in count_rows:
    print("150 balls, eta %.1f: N1 %d, N2 %d, N3 %d, alpha complex %d" % row)
for e, s, d in zip(test_eta, sim_chi, sim_err):
    print(f"eta {e:.4f}: chi/n formula {chi_per_ball(e):+.4f}, "
          f"simulated {s:+.4f} +- {d:.4f}")
print(f"first zero: eta {eta0:.5f}, porosity {100*porosity(eta0):.2f} %")
print(f"second zero: eta {eta_high:.4f}, porosity {100*porosity(eta_high):.2f} %")
print(f"first zero, simulated: {100*zero_mean:.2f} +- {100*zero_err:.2f} %")
for s, t, w in zip(sizes, thresholds, wound):
    print(f"box {s} diameters, {len(t)} runs: mean eta {t.mean():.4f}, "
          f"spread {t.std(ddof=1):.4f}, wound at Euler zero {100*w:.0f} %")
print(f"percolation threshold: eta {eta_c:.4f} +- {eta_c_err:.4f}")
print(f"percolation porosity: {100*porosity(eta_c):.2f} "
      f"+- {100*np.exp(-eta_c)*eta_c_err:.2f} %")
print(f"gap in porosity: {100*(porosity(eta0)-porosity(eta_c)):.2f} points")
print(f"gap in eta over its standard error: {(eta0-eta_c)/eta_c_err:.1f}")
print(f"at Euler zero, box 20: separate pieces per ball {pieces_per_ball:.3f}")
print(f"at Euler zero, box 20: balls in largest cluster {100*largest:.0f} %")
print(f"example: pore radius {R_nm:.1f} nm, film thickness {film_nm:.0f} nm")
for p in (0.10, 0.25, porosity(eta0), 0.40):
    e = -np.log(1 - p)
    n = e / (BALL * R_nm**3)
    print(f"porosity {100*p:.1f} %: eta {e:.4f}, n {n:.4f} nm^-3, "
          f"chi {n*chi_per_ball(e):+.5f} nm^-3")
n0 = eta0 / (BALL * R_nm**3)
print(f"separate pieces at Euler zero: {n0*pieces_per_ball:.4f} nm^-3")
print(f"zero with {100*size_spread:.0f} % lognormal radius spread: eta "
      f"{eta_poly:.4f}, porosity {100*porosity(eta_poly):.2f} %")
print(f"zero with centres at least {R_nm:.1f} nm apart: porosity "
      f"{100*np.mean(core_zeros):.1f} +- {100*core_err:.1f} %")
print(f"threshold spread, periodic cube of {diameters:.0f} diameters (extrapolated): "
      f"{100*film_spread:.2f} porosity points")
print("finished without a failed check")
```

Running it gives:

```
radii 1,1,1: A2 sampled 25.07 +- 0.06, formula 25.13
radii 1,1,1: A3 sampled 97.0 +- 1.1, formula 97.4
radii 1,0.7,1.3: A2 sampled 14.92 +- 0.03, formula 14.95
radii 1,0.7,1.3: A3 sampled 80.5 +- 1.0, formula 80.7
Euler characteristic: ring 0, hollow shell 2
150 balls, eta 0.4: N1 98, N2 101, N3 13, alpha complex 10
150 balls, eta 0.9: N1 83, N2 156, N3 35, alpha complex -38
150 balls, eta 2.0: N1 43, N2 115, N3 55, alpha complex -17
eta 0.2000: chi/n formula +0.3578, simulated +0.3595 +- 0.0024
eta 0.3772: chi/n formula +0.0000, simulated -0.0071 +- 0.0041
eta 0.8000: chi/n formula -0.3630, simulated -0.3670 +- 0.0035
eta 1.5000: chi/n formula -0.3164, simulated -0.3197 +- 0.0034
eta 2.8651: chi/n formula +0.0000, simulated +0.0059 +- 0.0030
first zero: eta 0.37722, porosity 31.42 %
second zero: eta 2.8651, porosity 94.30 %
first zero, simulated: 31.14 +- 0.17 %
box 8 diameters, 300 runs: mean eta 0.3690, spread 0.0373, wound at Euler zero 60 %
box 12 diameters, 200 runs: mean eta 0.3594, spread 0.0238, wound at Euler zero 77 %
box 20 diameters, 80 runs: mean eta 0.3517, spread 0.0152, wound at Euler zero 96 %
percolation threshold: eta 0.3401 +- 0.0039
percolation porosity: 28.83 +- 0.27 %
gap in porosity: 2.59 points
gap in eta over its standard error: 9.6
at Euler zero, box 20: separate pieces per ball 0.091
at Euler zero, box 20: balls in largest cluster 70 %
example: pore radius 1.0 nm, film thickness 100 nm
porosity 10.0 %: eta 0.1054, n 0.0252 nm^-3, chi +0.01571 nm^-3
porosity 25.0 %: eta 0.2877, n 0.0687 nm^-3, chi +0.01100 nm^-3
porosity 31.4 %: eta 0.3772, n 0.0901 nm^-3, chi +0.00000 nm^-3
porosity 40.0 %: eta 0.5108, n 0.1220 nm^-3, chi -0.02129 nm^-3
separate pieces at Euler zero: 0.0082 nm^-3
zero with 20 % lognormal radius spread: eta 0.4112, porosity 33.71 %
zero with centres at least 1.0 nm apart: porosity 32.1 +- 0.1 %
threshold spread, periodic cube of 50 diameters (extrapolated): 0.44 porosity points
finished without a failed check
```
